\section*{Random-sign noise of the electron count for a zero-temperature projector}

\section{Problem}

A system of non-interacting electrons of one spin has $M$ orthonormal basis functions, called sites, and a real symmetric Hamiltonian matrix $H$. At zero temperature the lowest $N$ levels are filled, with a gap between the last filled and the first empty level. The density matrix is the projector onto the filled levels,
\begin{equation}
P=\sum_{a=1}^{N}c_a c_a^{T},\qquad P^{T}=P,\qquad P^2=P,\qquad \operatorname{Tr}P=N ,
\label{eq:P}
\end{equation}
where $c_a$ are the orthonormal real eigenvectors of $H$. In stochastic methods the trace is estimated from products of $P$ with random vectors. Let $\chi$ have $M$ independent entries, each $+1$ or $-1$ with probability $1/2$, and let
\begin{equation}
n=\chi^{T}P\chi .
\label{eq:n}
\end{equation}

(a) Show that $n$ has mean $N$ and variance $2\left(N-\sum_i P_{ii}^2\right)$.

(b) Evaluate the variance for a half-filled bipartite lattice: the sites form two sublattices $A$ and $B$, hopping connects $A$ with $B$ only, all site energies are equal, and no level lies at that common site energy.

(c) How many independent vectors must be averaged to reach a relative standard error $\epsilon$ in the electron count?

\section{First estimate by scaling}

Write $n$ as a sum of site terms,
\begin{equation}
n=\sum_i q_i,\qquad q_i=\chi_i\sum_j P_{ij}\chi_j .
\label{eq:q}
\end{equation}
Each $q_i$ estimates the occupation of one site, a number between 0 and 1. Suppose that it fluctuates by an amount of order one and that different sites fluctuate independently. Variances then add, and
\begin{equation}
\operatorname{Var}n\sim M=2N\quad\text{at half filling},\qquad
\frac{\sqrt{\operatorname{Var}n}}{N}\sim\sqrt{\frac{2}{N}} .
\label{eq:scaling}
\end{equation}
The relative noise of one vector should thus fall as $N^{-1/2}$. The prefactor is a guess, and so is the independence of the sites, since the same random signs enter many of the $q_i$.

\section{Exact solution}

\subsection{Mean and variance}

Because $\chi_i^2=1$, the diagonal part of $n$ does not fluctuate. The terms $ij$ and $ji$ are equal because $P$ is symmetric, so
\begin{equation}
n=\sum_i P_{ii}+2\sum_{i<j}P_{ij}\,\chi_i\chi_j .
\label{eq:split}
\end{equation}
For $i\neq j$ independence gives $\langle\chi_i\chi_j\rangle=\langle\chi_i\rangle\langle\chi_j\rangle=0$. Hence $\langle n\rangle=\sum_iP_{ii}=N$.

The variance needs $\langle\chi_i\chi_j\chi_k\chi_l\rangle$ with $i<j$ and $k<l$. If the two pairs are the same, the product is $\chi_i^2\chi_j^2=1$. If they differ, at least one index of the first pair is absent from the second. Its sign occurs once, is independent of the rest and averages to zero. Only equal pairs survive:
\begin{align}
\operatorname{Var}n
&=4\sum_{i<j}\sum_{k<l}P_{ij}P_{kl}\langle\chi_i\chi_j\chi_k\chi_l\rangle
=4\sum_{i<j}P_{ij}^2\nonumber\\
&=2\sum_{i\neq j}P_{ij}^2
=2\Big(\sum_{ij}P_{ij}^2-\sum_iP_{ii}^2\Big).
\label{eq:var1}
\end{align}
The factor 4 became 2 because the sum over $i\neq j$ counts each pair twice. By symmetry and idempotency,
\begin{equation}
\sum_{ij}P_{ij}^2=\sum_{ij}P_{ij}P_{ji}=\operatorname{Tr}P^2=\operatorname{Tr}P=N ,
\label{eq:idem}
\end{equation}
and therefore
\begin{equation}
\operatorname{Var}n=2\Big(N-\sum_iP_{ii}^2\Big).
\label{eq:main}
\end{equation}

The noise comes from the off-diagonal elements, that is, from electrons shared between sites. If every site is either full or empty, each $P_{ii}$ is 0 or 1, $\sum_iP_{ii}^2=N$, and the noise vanishes. The variance thus depends on the basis, although the mean does not.

There is also an upper bound. The Cauchy--Schwarz inequality gives $N^2=(\sum_iP_{ii})^2\le M\sum_iP_{ii}^2$, so
\begin{equation}
\operatorname{Var}n\le 2N\Big(1-\frac NM\Big)
=\frac M2-\frac2M\Big(N-\frac M2\Big)^2\le\frac M2 .
\label{eq:bound}
\end{equation}
The first inequality becomes an equality only for equal $P_{ii}$ on all sites, the last only at half filling.

\subsection{The half-filled bipartite lattice}

Take the common site energy as zero; a common shift leaves the eigenvectors unchanged. Let $S$ be diagonal with $s_i=+1$ on $A$ and $s_i=-1$ on $B$. Every nonzero $H_{ij}$ connects opposite sublattices, so $(SHS)_{ij}=s_is_jH_{ij}=-H_{ij}$. Since $S^2=1$, this means $HS=-SH$. If $Hc=\varepsilon c$, then
\begin{equation}
H(Sc)=-SHc=-\varepsilon\,(Sc).
\end{equation}
Levels come in pairs $\pm\varepsilon$. None is zero, so $M/2$ are negative, and half filling, $N=M/2$, fills these. The matrix $S$ preserves scalar products, so it maps the filled eigenvectors onto an orthonormal basis of the empty space:
\begin{equation}
SPS=1-P,\qquad\text{or}\qquad s_is_jP_{ij}=\delta_{ij}-P_{ij}.
\label{eq:sps}
\end{equation}
For $i=j$ this reads $P_{ii}=1-P_{ii}$, so $P_{ii}=1/2$ on every site. For two different sites of one sublattice it reads $P_{ij}=-P_{ij}$, so $P_{ij}=0$. Inserting the diagonal into Eq.~\eqref{eq:main} gives
\begin{equation}
\operatorname{Var}n=2\Big(\frac M2-M\cdot\frac14\Big)=\frac M2=N .
\label{eq:half}
\end{equation}
This is the largest value that Eq.~\eqref{eq:bound} allows for $M$ sites. Neither translation symmetry nor equal hoppings were used.

\subsection{Number of vectors}

The mean over $K$ independent vectors has variance $\operatorname{Var}n/K$, so in general $K=\operatorname{Var}n/(N\epsilon)^2$ with $\operatorname{Var}n$ from Eq.~\eqref{eq:main}. In the half-filled case of part (b), $\operatorname{Var}n=N$ and the mean has variance $N/K$. Its standard error relative to $N$, and the number of vectors required, are
\begin{equation}
\epsilon=\frac{\sqrt{N/K}}{N}=\frac1{\sqrt{NK}},\qquad K=\frac1{N\epsilon^2}.
\label{eq:K}
\end{equation}

\subsection{Numerical example}

Consider an open $3\times4$ square lattice with nearest-neighbour hopping of strength $t$, $M=12$ and $N=6$. Its level closest to zero has $|\varepsilon|=0.204\,t$, so Eq.~\eqref{eq:half} applies. Corner and edge sites have different surroundings, yet all have $P_{ii}=0.5$. Thus $\sum_iP_{ii}^2=12\times0.25=3$ and
\begin{equation}
\operatorname{Var}n=2(6-3)=6,\qquad \sqrt{6}=2.449,\qquad \frac{2.449}{6}=40.8\,\% .
\end{equation}
Listing all 4096 sign vectors gives mean 6 and variance 6. Single estimates run from 0.018 to 11.982 electrons. Their symmetry about 6 follows from Eq.~\eqref{eq:sps}: replacing $\chi$ by $S\chi$ turns $n$ into $\chi^{T}(1-P)\chi=M-n$. A relative standard error of $1\,\%$ needs $K=1/(6\times10^{-4})$, or 1667 vectors. With hoppings drawn at random between $0.5\,t$ and $1.5\,t$ the variance is again 6.

For a uniform ring with $M=402$ and $N=201$, one vector has a relative deviation of $1/\sqrt{201}=7.05\,\%$, and 50 vectors bring the relative standard error to $1\,\%$. A sample of 20000 vectors gave a variance of $202.0\pm2.0$, against 201 predicted. Means over 25 vectors had variance 8.23, against $201/25=8.04$.

\section{Comparison of the two}

The scaling estimate has the correct dependence on size, but its variance $M$ is twice the exact $M/2$. For the $3\times4$ lattice it gives 12 instead of 6, hence a standard deviation of 3.46 instead of 2.45 electrons.

The site terms of Eq.~\eqref{eq:q} show where the factor arises. The fluctuating part of $q_i$ is $\sum_{j\ne i}P_{ij}\chi_i\chi_j$, so by the pair rule used above
\begin{equation}
\operatorname{Var}q_i=\sum_{j\neq i}P_{ij}^2=(P^2)_{ii}-P_{ii}^2=P_{ii}-P_{ii}^2=\frac14 .
\end{equation}
The guessed site variance of one was four times too large; the standard deviation of $q_i$ is $1/2$. Independent sites would then give $M/4$. But $q_i$ and $q_j$ share the product $\chi_i\chi_j$, and no other, so their covariance is $P_{ij}^2$. Summed over all $i\neq j$, the covariances give
\begin{equation}
\sum_{i\neq j}P_{ij}^2=\sum_i\operatorname{Var}q_i=\frac M4 ,
\end{equation}
which doubles the variance to $M/2$. Idempotency limits the covariances of each site to a sum of $1/4$, however slowly $P_{ij}$ decays with distance. The $N^{-1/2}$ law therefore does not rely on a short-ranged density matrix.

\section{Where the conditions matter}

\subsection{Unequal site energies}

Let $H=H_0+\Delta S$, where $H_0$ is the hopping matrix of part (b) and $\Delta>0$. Since $H_0S+SH_0=0$, $H^2=H_0^2+\Delta^2$. No level reaches zero as $\Delta$ is switched on, so $M/2$ levels remain negative. With $G=(H_0^2+\Delta^2)^{-1/2}$,
\begin{equation}
P=\tfrac12\big(1-HG\big),\qquad P_{ii}=\tfrac12\big(1-\Delta s_iG_{ii}\big),
\end{equation}
because $HG$ is the sign of $H$, and $H_0G$ connects opposite sublattices and has no diagonal. The condition $\sum_iP_{ii}=M/2$ implies $\sum_is_iG_{ii}=0$, so the term linear in $\Delta$ drops out of $\sum_iP_{ii}^2=M/4+(\Delta^2/4)\sum_iG_{ii}^2$. Equation~\eqref{eq:main} then gives
\begin{equation}
\operatorname{Var}n=\frac M2-\frac{\Delta^2}2\sum_iG_{ii}^2 .
\end{equation}
For $\Delta=t$ on the $3\times4$ lattice, $P_{ii}$ ranges from 0.154 to 0.846 and the variance falls from 6 to 3.468. For $\Delta\to\infty$, $G_{ii}\to1/\Delta$ and the noise vanishes: one sublattice is full, the other empty.

\subsection{Zero modes}

If $n_0$ levels lie at zero, half filling does not fix $P$. Let $P_-$ and $Z$ project onto the negative and the zero levels. Occupying each zero mode by one half gives $P_h=P_-+Z/2$. It still obeys $SP_hS=1-P_h$, so its diagonal is $1/2$, but it is not idempotent: $\operatorname{Tr}P_h^2=(M-n_0)/2+n_0/4=M/2-n_0/4$. Equation~\eqref{eq:var1}, which did not use idempotency, yields
\begin{equation}
\operatorname{Var}n=2\Big(\frac M2-\frac{n_0}4-\frac M4\Big)=\frac{M-n_0}2 .
\end{equation}
The open $4\times4$ lattice has $n_0=4$ and variance 6, not 8. Filling instead the zero modes that live on one sublattice restores a projector, but with an uneven diagonal; the variance is then 7.48.

\subsection{Complex projectors}

In a magnetic field $P$ may be complex Hermitian. The terms $ij$ and $ji$ then add to $2\operatorname{Re}P_{ij}\,\chi_i\chi_j$, and random signs give $2\sum_{i\neq j}(\operatorname{Re}P_{ij})^2$. This depends on the gauge. For a half-filled six-site ring with a flux phase of 1.5~rad, the variance is 2.309 with the phase on one bond and 3.000 with the phase spread evenly. The second value is not general: it holds because the filled wave numbers remain paired as $\pm k$. In the even gauge the ring is translation invariant, so its eigenvectors are plane waves. Each bond carries a phase of 0.25~rad, and the filled wave numbers are still $k=0,\pm\pi/3$, as without flux. The projector is then real, and Eq.~\eqref{eq:half} gives $M/2=3$. The same argument applies to any uniform ring with $M=4m+2$ sites. Its highest filled wave number without flux is $\pi/2-\pi/M$, so the filled set is unchanged while the phase per bond stays below $\pi/M$, that is, while the total flux phase is below $\pi$. When the filled set is not symmetric under $k\to-k$, the projector is complex and random signs give less than $M/2$.

Entries drawn from $\{1,i,-1,-i\}$, with $n=\chi^\dagger P\chi$, remove this dependence. For each pair, $u=\chi_i^*\chi_j$ has $|u|=1$ and $\langle u^2\rangle=0$, so $\langle(2\operatorname{Re}P_{ij}u)^2\rangle=2|P_{ij}|^2$. Different pairs remain uncorrelated, and
\begin{equation}
\operatorname{Var}n=2\sum_{i<j}|P_{ij}|^2=N-\sum_iP_{ii}^2 ,
\end{equation}
which is 1.5 for this ring.

\subsection{Two spins}

For two equal spin channels the total is $N_e=2N$. In the half-filled case of part (b), independent vectors for the two spins give the variance $N+N=N_e$. One shared vector doubles $n$ itself and gives $4N=2N_e$. For the six-site ring without flux these are 6 and 12.

\section*{Calculated quantities}
\begin{verbatim}
Random projector: sites 10, electrons 3
  sum of P_ii^2 = 1.157171
  variance, all sign vectors = 3.685658
  variance, formula = 3.685658
  upper bound 2N(1-N/M) = 4.200000
Ring, 10 sites, 3 electrons: variance = 4.200000
Open 3x4 square lattice: sites 12, electrons 6
  sign vectors listed = 4096
  smallest |level| = 0.203820 t
  P_ii, smallest and largest = 0.500000, 0.500000
  P between corner and its neighbour on the long edge = 0.335410
  largest |P_ij|, same sublattice, i not j = 7.3e-16
  sum of P_ii^2 = 3.000000
  mean estimate = 6.000000 electrons
  variance = 6.000000
  standard deviation = 2.449490 electrons
  relative standard deviation = 40.82 %
  lowest and highest estimate = 0.0181, 11.9819 electrons
  vectors needed for 1 % error = 1667
Same lattice, hoppings drawn between 0.5 t and 1.5 t
  smallest |level| = 0.093390 t
  variance = 6.000000
Same lattice, staggered site energy 1.0 t
  P_ii, smallest and largest = 0.154418, 0.845582
  variance, all sign vectors = 3.468253
  variance, formula = 3.468253
Open 4x4 square lattice: sites 16, electrons 8
  zero modes = 4
  variance, zero modes half occupied = 6.000000
  variance, zero modes of one sublattice filled = 7.480000
Six-site ring, 3 electrons, flux phase 1.5 rad on one bond
  variance, random signs = 2.308849
  variance, random fourth roots of unity = 1.500000
  variance, random signs, phase spread evenly = 3.000000
Six-site ring without flux, both spins, 6 electrons
  variance, independent vectors = 6.000000
  variance, one shared vector = 12.000000
Ring: sites 402, electrons 201, sampled vectors 20000
  sampled mean = 201.146 electrons
  sampled variance = 201.95, standard error 1.98
  predicted relative deviation, one vector = 7.05 %
  variance of means over 25 vectors: sampled 8.23, predicted 8.04
  vectors needed for 1 % error = 50
\end{verbatim}
